**Degenerate thermopower: leading law, correction and neglected effects**

The program tests \(|S|=\pi^2k_B^2T/(2eE_F)\) for a parabolic band with constant relaxation time, where \(S\) is the thermopower, \(T\) the temperature, \(E_F\) the Fermi energy and \(e\) the positive elementary charge. It finds the field that stops the current from finite differences of the Fermi function, and asserts that this agrees with the mean-energy formula. It also asserts the correction factor \(1-\pi^2t^2/10\) at fixed density, with \(t=k_BT/E_F\), and the classical formula for a dilute gas. Further assertions cover the factor \(1+2r/3\) for a relaxation time proportional to energy to the power \(r\), the exponent for screened charged donors, and the factor for a nonparabolic band. For \(10^{20}\) electrons per cubic centimetre, mass 0.3 and 300 K, the output shows a leading magnitude of 41.98 µV/K and a full value of −41.55 µV/K. With rough In2O3 parameters and a parabolic band, the full magnitude becomes 28.2 µV/K for acoustic phonons and 64.5 µV/K for charged donors in the Born approximation. That approximation is not accurate here: exact phase shifts for the same screened potential, which the program does not compute, give about 69 µV/K. For the nonparabolic band with constant relaxation time, the full magnitude is 37.1 µV/K if the mass 0.3 is fixed at the Fermi level. The direction of this shift depends on that choice: with the mass 0.3 fixed at the band edge instead, the value would be about 45 µV/K, above the parabolic one. Phonon drag, inelastic scattering and the effect of disorder on the thermopower are not computed.

## Check in Python

```python
"""Thermopower of a degenerate electron gas with constant relaxation time.

Result under test: |S| = pi^2 kB^2 T / (2 e EF), with the first correction
factor 1 - pi^2 t^2 / 10 at fixed density, where t = kB T / EF.
S: thermopower; EF: Fermi energy at zero temperature; T: temperature;
kF: Fermi wavevector; mu: chemical potential; tau: relaxation time.
Internal units: eV, nm, K. The electron charge is -e, so S is negative.
The full values integrate over wavevector with the Fermi function.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e                                  # eV/K
A = const.hbar**2 / (2 * const.m_e * const.e) * 1e18     # eV nm^2
NODES, WEIGHTS = np.polynomial.legendre.leggauss(800)
MICRO = 1e6

mass = 0.3             # in electron masses
density = 0.1          # nm^-3, equal to 1e20 cm^-3
temperature = 300.0    # K
permittivity = 9.0     # rough value for In2O3
mobility = 40.0        # cm^2/Vs, rough value for In2O3 films
alpha = 0.4            # 1/eV, rough nonparabolicity


def fermi_wavevector(n):
    return (3 * np.pi**2 * n)**(1 / 3)


def fermi_energy(n):
    return A * fermi_wavevector(n)**2 / mass


def leading(n, T):
    """Magnitude of the leading degenerate thermopower, V/K."""
    return np.pi**2 * KB**2 * T / (2 * fermi_energy(n))


def parabolic(k):
    """Energy and its derivative with respect to wavevector."""
    return A * k**2 / mass, 2 * A * k / mass


def constant_tau(k):
    return np.ones_like(k)


def k_grid(n, T):
    top = np.sqrt(fermi_wavevector(n)**2 + 60 * KB * T * mass / A)
    return 0.5 * top * (NODES + 1), 0.5 * top * WEIGHTS


def chemical_potential(n, T, band=parabolic):
    k, w = k_grid(n, T)
    energy = band(k)[0]

    def excess(mu):
        filled = np.sum(w * k**2 * expit((mu - energy) / (KB * T)))
        return filled / (np.pi**2 * n) - 1

    return brentq(excess, -2.0, 3.0, xtol=1e-14, rtol=1e-13)


def thermopower(n, T, band=parabolic, tau=constant_tau):
    """Signed thermopower from the mean transported energy, V/K."""
    k, w = k_grid(n, T)
    energy, slope = band(k)
    mu = chemical_potential(n, T, band)
    x = (energy - mu) / (KB * T)
    weight = w * k**2 * slope**2 * tau(k) * expit(x) * expit(-x)
    return -np.sum(weight * (energy - mu)) / np.sum(weight) / T


def open_circuit(n, T):
    """Signed thermopower from the field that stops the current, V/K.

    Drift terms are finite differences of the Fermi function itself.
    """
    k, wk = k_grid(n, T)
    c, wc = np.polynomial.legendre.leggauss(16)
    K, C = np.meshgrid(k, c, indexing="ij")
    W = np.outer(wk, wc) * K**2
    dT, dk = 1e-3 * T, 1e-4 * fermi_wavevector(n)
    hot, cold = T + dT, T - dT
    mu_hot, mu_cold = chemical_potential(n, hot), chemical_potential(n, cold)
    mu = chemical_potential(n, T)
    energy = A * K**2 / mass
    df_dT = (expit((mu_hot - energy) / (KB * hot))
             - expit((mu_cold - energy) / (KB * cold))) / (2 * dT)

    def shifted(step):
        moved = A * (K**2 + 2 * K * C * step + step**2) / mass
        return expit((mu - moved) / (KB * T))

    df_dk = (shifted(dk) - shifted(-dk)) / (2 * dk)
    vx = 2 * A * K * C / mass
    field = np.sum(W * vx**2 * df_dT) / np.sum(W * vx * df_dk)
    return field + (mu_hot - mu_cold) / (2 * dT)


kF = fermi_wavevector(density)
EF = fermi_energy(density)
t = KB * temperature / EF
S_lead = leading(density, temperature)
S_full = thermopower(density, temperature)
S_field = open_circuit(density, temperature)
S_second = S_lead * (1 - np.pi**2 * t**2 / 10)

# Zero-current field against the mean-energy formula.
# Tolerance covers the finite-difference steps.
assert abs(S_field / S_full - 1) < 1e-4
assert S_full < 0
# The remaining error is of order t^4.
assert abs(-S_full / S_second - 1) < 1e-3


def correction_coefficient(ratio):
    T = ratio * EF / KB
    return (-thermopower(density, T) / leading(density, T) - 1) / ratio**2


# Two small values of t remove the next term of the expansion.
coefficient = (4 * correction_coefficient(0.02)
               - correction_coefficient(0.04)) / 3
assert abs(coefficient + np.pi**2 / 10) < 5e-3

# Power-law relaxation time, tau proportional to energy^r, in the cold limit.
cold_T = 30.0
cold_lead = leading(density, cold_T)
for r in (-0.5, 0.5, 1.5):
    value = -thermopower(density, cold_T, tau=lambda k, r=r: k**(2 * r))
    assert abs(value / (cold_lead * (1 + 2 * r / 3)) - 1) < 2e-3
S_acoustic = -thermopower(density, temperature, tau=lambda k: 1 / k)

# Charged donors with Thomas-Fermi screening, Born approximation.
charge_factor = const.e / const.epsilon_0 * 1e9          # V nm
screen2 = charge_factor / permittivity * 1.5 * density / EF
b = 4 * kF**2 / screen2
r_donor = 1.5 - (b / (1 + b))**2 / (np.log1p(b) - b / (1 + b))


def donor_rate(k):
    """Momentum-loss rate up to a constant, by integration over angle."""
    return k * quad(lambda c: (1 - c) / (2 * k**2 * (1 - c) + screen2)**2,
                    -1, 1, epsabs=0, epsrel=1e-11)[0]


step = 1e-3
r_numeric = -(np.log(donor_rate(kF * np.exp(step)))
              - np.log(donor_rate(kF * np.exp(-step)))) / (4 * step)
assert abs(r_numeric - r_donor) < 1e-5


def donor_tau(k):
    return 1 / np.array([donor_rate(value) for value in k])


cold_donor = -thermopower(density, cold_T, tau=donor_tau)
assert abs(cold_donor / (cold_lead * (1 + 2 * r_donor / 3)) - 1) < 2e-3
S_donor_lead = S_lead * (1 + 2 * r_donor / 3)
S_donor = -thermopower(density, temperature, tau=donor_tau)

# Nonparabolic band whose mass hbar k / v at kF equals the given mass.
B = 4 * alpha * A * kF**2
edge_mass = -B / 2 + np.sqrt(B**2 / 4 + mass**2)


def nonparabolic(k):
    root = np.sqrt(1 + 4 * alpha * A * k**2 / edge_mass)
    return (root - 1) / (2 * alpha), 2 * A * k / edge_mass / root


assert abs(2 * A * kF / nonparabolic(kF)[1] / mass - 1) < 1e-12
band_factor = 1 - 4 / 3 * alpha * EF * edge_mass / mass
cold_band = -thermopower(density, cold_T, band=nonparabolic)
assert abs(cold_band / (cold_lead * band_factor) - 1) < 2e-3
S_band = -thermopower(density, temperature, band=nonparabolic)

# Classical formula: right for a dilute gas, wrong at the given density.
Nc = 2 * (mass * KB * temperature / (4 * np.pi * A))**1.5


def classical(n):
    return KB * (2.5 + np.log(Nc / n))


dilute = 1e-5                                             # 1e16 cm^-3
assert abs(-thermopower(dilute, temperature) / classical(dilute) - 1) < 1e-3
assert classical(density) < 0 < -S_full

# Disorder measured by the mean free path.
path = const.hbar / const.e * kF * 1e9 * mobility * 1e-4 * 1e9   # nm
tau_fs = mobility * 1e-4 * mass * const.m_e / const.e * 1e15
broadening = const.hbar / const.e / (tau_fs * 1e-15)
low_density = 0.01                                        # 1e19 cm^-3


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("electron density", density * 1e21, "cm^-3")
show("effective mass", mass, "electron masses")
show("temperature", temperature, "K")
show("Boltzmann constant over e", KB * MICRO, "uV/K")
show("thermal energy kB T", KB * temperature, "eV")
show("hbar^2 / (2 electron mass)", A, "eV nm^2")
show("Fermi wavevector", kF, "nm^-1")
show("Fermi energy", EF, "eV")
show("ratio t = kB T / EF", t)
show("chemical potential at 300 K",
     chemical_potential(density, temperature), "eV")
show("leading |S|", S_lead * MICRO, "uV/K")
show("leading |S| with first correction", S_second * MICRO, "uV/K")
show("full S, mean-energy formula", S_full * MICRO, "uV/K")
show("full S, zero-current field", S_field * MICRO, "uV/K")
show("full |S| relative to leading", 100 * (-S_full / S_lead - 1), "%", 3)
show("correction coefficient, numerical", coefficient)
show("correction coefficient, -pi^2/10", -np.pi**2 / 10)
show("effective density of states Nc", Nc * 1e21, "cm^-3")
show("classical formula for |S|, misapplied",
     classical(density) * MICRO, "uV/K", 3)
show("leading |S| at 600 K", leading(density, 600) * MICRO, "uV/K")
show("full |S| at 600 K", -thermopower(density, 600) * MICRO, "uV/K")
show("ratio t at 1e19 cm^-3", KB * temperature / fermi_energy(low_density))
show("leading |S| at 1e19 cm^-3",
     leading(low_density, temperature) * MICRO, "uV/K")
show("full |S| at 1e19 cm^-3",
     -thermopower(low_density, temperature) * MICRO, "uV/K")
show("leading |S|, acoustic phonons r=-1/2", S_lead * 2 / 3 * MICRO, "uV/K")
show("full |S|, acoustic phonons r=-1/2", S_acoustic * MICRO, "uV/K")
show("relative permittivity (rough)", permittivity)
show("screening length", 1 / np.sqrt(screen2), "nm", 3)
show("screening parameter 4 kF^2 / qs^2", b, "", 3)
show("charged-donor exponent r at EF", r_donor, "", 3)
show("leading |S|, charged donors", S_donor_lead * MICRO, "uV/K", 3)
show("full |S|, charged donors", S_donor * MICRO, "uV/K", 3)
show("nonparabolicity alpha (rough)", alpha, "1/eV")
show("band-edge mass for 0.3 at EF", edge_mass, "electron masses", 3)
show("nonparabolic factor", band_factor, "", 3)
show("leading |S|, nonparabolic", S_lead * band_factor * MICRO, "uV/K", 3)
show("full |S|, nonparabolic", S_band * MICRO, "uV/K", 3)
show("mobility (rough)", mobility, "cm^2/Vs")
show("relaxation time", tau_fs, "fs", 3)
show("mean free path", path, "nm", 3)
show("kF times mean free path", kF * path, "", 3)
show("level broadening hbar/tau", broadening, "eV", 3)
print("all assertions hold")
```

Printed output:

```
electron density: 1e+20 cm^-3
effective mass: 0.3 electron masses
temperature: 300 K
Boltzmann constant over e: 86.17 uV/K
thermal energy kB T: 0.02585 eV
hbar^2 / (2 electron mass): 0.0381 eV nm^2
Fermi wavevector: 1.436 nm^-1
Fermi energy: 0.2619 eV
ratio t = kB T / EF: 0.09872
chemical potential at 300 K: 0.2597 eV
leading |S|: 41.98 uV/K
leading |S| with first correction: 41.58 uV/K
full S, mean-energy formula: -41.55 uV/K
full S, zero-current field: -41.55 uV/K
full |S| relative to leading: -1.02 %
correction coefficient, numerical: -0.9869
correction coefficient, -pi^2/10: -0.987
effective density of states Nc: 4.123e+18 cm^-3
classical formula for |S|, misapplied: -59.3 uV/K
leading |S| at 600 K: 83.96 uV/K
full |S| at 600 K: 80.05 uV/K
ratio t at 1e19 cm^-3: 0.4582
leading |S| at 1e19 cm^-3: 194.9 uV/K
full |S| at 1e19 cm^-3: 156 uV/K
leading |S|, acoustic phonons r=-1/2: 27.99 uV/K
full |S|, acoustic phonons r=-1/2: 28.21 uV/K
relative permittivity (rough): 9
screening length: 0.932 nm
screening parameter 4 kF^2 / qs^2: 7.16
charged-donor exponent r at EF: 0.87
leading |S|, charged donors: 66.3 uV/K
full |S|, charged donors: 64.5 uV/K
nonparabolicity alpha (rough): 0.4 1/eV
band-edge mass for 0.3 at EF: 0.244 electron masses
nonparabolic factor: 0.887
leading |S|, nonparabolic: 37.2 uV/K
full |S|, nonparabolic: 37.1 uV/K
mobility (rough): 40 cm^2/Vs
relaxation time: 6.82 fs
mean free path: 3.78 nm
kF times mean free path: 5.43
level broadening hbar/tau: 0.0965 eV
all assertions hold
```
